# Atomic Form Factors and the Mott-Bethe Electron Scattering Amplitude: verification in Python

```python
"""Form factors and static first-Born electron scattering of atoms.

Results under test (atomic units, q in 1/a0, density rho about the nucleus):
  hydrogen 1s:        f(q) = (1 + q^2/4)^-2
  spherical density:  f(q) = N - q^2 <r^2>/6 + R,  0 <= R <= q^4 <r^4>/120
  Mott-Bethe:         f_e(q) = 2 (Z - f(q)) / q^2
  neutral, spherical: f_e(0) = <r^2>/3
f: X-ray form factor; f_e: electron amplitude; N: electron number;
Z: nuclear charge; <r^n>: integral of rho r^n, summed over electrons.
The example is the free Li atom in restricted open-shell Hartree-Fock.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf

BOHR_IN_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10


def gauss_interval(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- hydrogen: full three-dimensional Fourier integrals ----------
def space_grid(r_max):
    r, wr = gauss_interval(0.0, r_max, 80)
    u, wu = gauss_interval(-1.0, 1.0, 40)
    n_phi = 48
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    R, U, P = np.meshgrid(r, u, phi, indexing="ij")
    S = np.sqrt(1 - U**2)
    weights = ((wr * r**2)[:, None, None] * wu[None, :, None]
               * np.full(n_phi, 2 * np.pi / n_phi)[None, None, :])
    return R, np.array([R * S * np.cos(P), R * S * np.sin(P), R * U]), weights


def fourier_3d(density, xyz, weights, q_vector):
    phase = np.tensordot(np.asarray(q_vector), xyz, axes=1)
    return np.sum(weights * density * np.exp(1j * phase))


def hydrogen_f(q):
    return (1 + q**2 / 4) ** -2


def hydrogen_fe(q):
    return (1 + q**2 / 8) / (1 + q**2 / 4) ** 2


R, xyz, weights = space_grid(25.0)
rho_1s = np.exp(-2 * R) / np.pi
direction = np.array([1.0, 2.0, 2.0]) / 3.0
for q in (0.3, 1.0, 2.0, 3.0):
    value = fourier_3d(rho_1s, xyz, weights, q * direction)
    assert abs(value - hydrogen_f(q)) < 1e-7
h_r2 = np.sum(weights * rho_1s * R**2)
assert abs(h_r2 - 3) < 1e-8

# An oriented 2p_z state: the quadratic term depends on direction.
R, xyz, weights = space_grid(60.0)
rho_2pz = xyz[2] ** 2 * np.exp(-R) / (32 * np.pi)
assert abs(np.sum(weights * rho_2pz) - 1) < 1e-9
p_r2 = np.sum(weights * rho_2pz * R**2)
q_small = 0.01
p_coefficients = []
for axis in range(3):
    q_vector = np.zeros(3)
    q_vector[axis] = q_small
    f_value = fourier_3d(rho_2pz, xyz, weights, q_vector)
    assert abs(f_value.imag) < 1e-10
    coefficient = (1 - f_value.real) / q_small**2
    second_moment = np.sum(weights * rho_2pz * xyz[axis] ** 2)
    # the quartic term shifts the coefficient by at most about 0.003
    assert abs(coefficient - second_moment / 2) < 0.005
    p_coefficients.append(coefficient)
assert abs(np.mean(p_coefficients) - p_r2 / 6) < 0.005
assert abs(p_coefficients[2] - p_r2 / 6) > 1.0

# Screened Coulomb transform, the regularized nuclear term.
for mu in (0.5, 0.1):
    q = 1.3
    integral = quad(lambda r: np.exp(-mu * r), 0, np.inf,
                    weight="sin", wvar=q)[0]
    assert abs(integral - q / (q**2 + mu**2)) < 1e-6


# Hydrogen potential from its charge density, then its Born integral.
def hydrogen_potential(r):
    return -(1 + 1 / r) * np.exp(-2 * r)


for r0 in (0.2, 1.0, 3.0):
    inside = quad(lambda r: 4 * r**2 * np.exp(-2 * r), 0, r0)[0]
    outside = quad(lambda r: 4 * r * np.exp(-2 * r), r0, np.inf)[0]
    assert abs(-1 / r0 + inside / r0 + outside - hydrogen_potential(r0)) < 1e-8
r_h, w_h = gauss_interval(0.0, 25.0, 120)
for q in (0.01, 0.5, 1.0, 3.0):
    born = -2 / q * np.sum(w_h * r_h * hydrogen_potential(r_h)
                          * np.sin(q * r_h))
    assert abs(born - hydrogen_fe(q)) < 1e-8
    assert abs(born - 2 * (1 - hydrogen_f(q)) / q**2) < 1e-8


# ---------- lithium: Hartree-Fock density ----------
def solve_lithium(charge, spin, smallest, ratio, count):
    shells = [[0, [float(smallest * ratio**k), 1.0]] for k in range(count)]
    mol = gto.M(atom="Li 0 0 0", basis={"Li": shells}, charge=charge,
                spin=spin, verbose=0)
    mf = scf.RHF(mol)  # becomes restricted open-shell when spin is nonzero
    mf.init_guess = "1e"
    mf.conv_tol = 1e-11
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    if dm.ndim == 3:
        dm = dm[0] + dm[1]
    return mol, mf, dm


def static_potential(mol, dm, radii):
    values = []
    for r in radii:
        with mol.with_rinv_origin((0.0, 0.0, float(r))):
            repulsion = np.sum(dm * mol.intor("int1e_rinv"))
        values.append(-Z / r + repulsion)
    return np.array(values)


Z = 3
mol, mf, dm = solve_lithium(0, 1, 0.015, 2.2, 17)
kinetic = np.sum(dm * mol.intor("int1e_kin"))
assert abs(mf.e_tot / kinetic + 1) < 1e-4  # virial theorem
r2_matrix = mol.intor("int1e_r2")
li_r2 = np.sum(dm * r2_matrix)
core, valence = mf.mo_coeff[:, 0], mf.mo_coeff[:, 1]
core_r2 = 2 * core @ r2_matrix @ core
valence_r2 = valence @ r2_matrix @ valence
assert abs(core_r2 + valence_r2 - li_r2) < 1e-8

mol_b, mf_b, dm_b = solve_lithium(0, 1, 0.013, 2.4, 15)
li_r2_b = np.sum(dm_b * mol_b.intor("int1e_r2"))
assert abs(li_r2 - li_r2_b) < 0.02

# Radial quadrature with points crowded near the nucleus.
t, wt = gauss_interval(0.0, 1.0, 300)
r_max = 40.0
radius = r_max * t**2
w_radius = 2 * r_max * t * wt
points = np.column_stack([0 * radius, 0 * radius, radius])
orbitals_on_grid = mol.eval_gto("GTOval_sph", points)
density = np.einsum("pi,ij,pj->p", orbitals_on_grid, dm, orbitals_on_grid)
core_density = 2 * (orbitals_on_grid @ core) ** 2
valence_density = (orbitals_on_grid @ valence) ** 2


def radial_f(rho, q):
    return np.sum(w_radius * 4 * np.pi * radius**2 * rho
                  * np.sinc(q * radius / np.pi))


N = radial_f(density, 0.0)
assert abs(N - 3) < 1e-8
li_r4 = np.sum(w_radius * 4 * np.pi * radius**6 * density)
exponents = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])
exponent_sums = exponents[:, None] + exponents[None, :]
overlap = mol.intor("int1e_ovlp")
potential = static_potential(mol, dm, radius)

li_fe0 = li_r2 / 3
forward_integral = -2 * np.sum(w_radius * radius**2 * potential)
assert abs(forward_integral - li_fe0) < 1e-6

table = []
for q in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 4.0):
    f_value = radial_f(density, q)
    f_gaussian = np.sum(dm * overlap * np.exp(-q**2 / (4 * exponent_sums)))
    assert abs(f_value - f_gaussian) < 1e-7
    quadratic = 3 - q**2 * li_r2 / 6
    remainder = f_value - quadratic
    assert -1e-8 <= remainder <= q**4 * li_r4 / 120 + 1e-8
    mott_bethe = 2 * (Z - f_value) / q**2
    born = -2 / q * np.sum(w_radius * radius * potential
                          * np.sin(q * radius))
    assert abs(born - mott_bethe) < 1e-5
    assert -1e-5 <= li_fe0 - born <= q**2 * li_r4 / 60 + 1e-5
    table.append((q, f_value, quadratic, radial_f(core_density, q),
                  radial_f(valence_density, q), mott_bethe))

# For the cation the forward integral grows as the cutoff radius squared.
mol_ion, mf_ion, dm_ion = solve_lithium(1, 0, 0.015, 2.2, 17)
r_far, w_far = gauss_interval(20.0, 40.0, 20)
ion_growth = -2 * np.sum(w_far * r_far**2
                        * static_potential(mol_ion, dm_ion, r_far))
assert abs(ion_growth - (40.0**2 - 20.0**2)) < 1e-3

# ---------- numbers for the text ----------
print(f"H 1s <r^2> = {h_r2:.4f} a0^2")
print(f"H f_e(0) = {hydrogen_fe(0.0):.4f} a0"
      f" = {hydrogen_fe(0.0) * BOHR_IN_ANGSTROM:.4f} angstrom")
print("H table: q (1/a0), f (electrons), f_e (a0)")
for q in (0.5, 1.0, 2.0, 4.0):
    print(f"  {q:.1f}  {hydrogen_f(q):.5f}  {hydrogen_fe(q):.5f}")
print(f"H 2p_z <r^2> = {p_r2:.4f} a0^2")
print("H 2p_z (1-f)/q^2 at q = 0.01 1/a0, along x, y, z (a0^2):")
print("  " + "  ".join(f"{c:.3f}" for c in p_coefficients))
print(f"  mean over x, y, z = {np.mean(p_coefficients):.3f} a0^2")
print(f"Li nuclear charge Z = {Z}, electrons N = {N:.6f}")
print("Li basis A: 17 s Gaussians, smallest exponent 0.015 a0^-2, ratio 2.2")
print("Li basis B: 15 s Gaussians, smallest exponent 0.013 a0^-2, ratio 2.4")
print(f"Li energy, basis A = {mf.e_tot:.6f} hartree")
print(f"Li energy, basis B = {mf_b.e_tot:.6f} hartree")
print(f"Li <r^2>, basis A = {li_r2:.4f} a0^2")
print(f"Li <r^2>, basis B = {li_r2_b:.4f} a0^2")
print(f"Li 1s^2 part of <r^2> = {core_r2:.4f} a0^2")
print(f"Li 2s part of <r^2> = {valence_r2:.4f} a0^2")
print(f"Li 2s share of <r^2> = {100 * valence_r2 / li_r2:.2f} percent")
print(f"Li <r^4> = {li_r4:.2f} a0^4")
print(f"Li f_e(0) from <r^2>/3 = {li_fe0:.4f} a0"
      f" = {li_fe0 * BOHR_IN_ANGSTROM:.4f} angstrom")
print(f"Li f_e(0) from potential integral = {forward_integral:.4f} a0")
print("Li table: q (1/a0), f, quadratic f, f of 1s^2, f of 2s, f_e (a0)")
for q, f_value, quadratic, f_core, f_valence, amplitude in table:
    print(f"  {q:.2f}  {f_value:.5f}  {quadratic:.5f}  {f_core:.5f}"
          f"  {f_valence:.5f}  {amplitude:.4f}")
print(f"Li+ forward integral from r = 20 to 40 a0 = {ion_growth:.3f} a0")
print("tests ok")
```

Running it gives:

```
H 1s <r^2> = 3.0000 a0^2
H f_e(0) = 1.0000 a0 = 0.5292 angstrom
H table: q (1/a0), f (electrons), f_e (a0)
  0.5  0.88581  0.91349
  1.0  0.64000  0.72000
  2.0  0.25000  0.37500
  4.0  0.04000  0.12000
H 2p_z <r^2> = 30.0000 a0^2
H 2p_z (1-f)/q^2 at q = 0.01 1/a0, along x, y, z (a0^2):
  2.999  2.999  8.997
  mean over x, y, z = 4.999 a0^2
Li nuclear charge Z = 3, electrons N = 3.000000
Li basis A: 17 s Gaussians, smallest exponent 0.015 a0^-2, ratio 2.2
Li basis B: 15 s Gaussians, smallest exponent 0.013 a0^-2, ratio 2.4
Li energy, basis A = -7.432701 hartree
Li energy, basis B = -7.432667 hartree
Li <r^2>, basis A = 18.6326 a0^2
Li <r^2>, basis B = 18.6352 a0^2
Li 1s^2 part of <r^2> = 0.8936 a0^2
Li 2s part of <r^2> = 17.7390 a0^2
Li 2s share of <r^2> = 95.20 percent
Li <r^4> = 567.06 a0^4
Li f_e(0) from <r^2>/3 = 6.2109 a0 = 3.2867 angstrom
Li f_e(0) from potential integral = 6.2109 a0
Li table: q (1/a0), f, quadratic f, f of 1s^2, f of 2s, f_e (a0)
  0.05  2.99227  2.99224  1.99963  0.99264  6.1873
  0.10  2.96941  2.96895  1.99851  0.97090  6.1175
  0.20  2.88299  2.87578  1.99406  0.88893  5.8505
  0.50  2.44814  2.22364  1.96331  0.48482  4.4149
  1.00  1.90193  -0.10544  1.85947  0.04246  2.1961
  2.00  1.51079  -9.42175  1.52033  -0.00953  0.7446
  4.00  0.82026  -46.68701  0.81059  0.00967  0.2725
Li+ forward integral from r = 20 to 40 a0 = 1200.000 a0
tests ok
```
